Why a crystal cell's dipole moment is not its bulk polarization

**Definitions and conventions**

Consider flat planes of ions perpendicular to the x axis. Positive planes lie at x = nb and negative planes at x = nb + d, where n runs over all integers, b is the period and 0 < d < b. Each plane holds one ion of charge +Q or −Q per area A, so its charge per area has magnitude

S = Q/A.

Seen along x, this is an alternating chain of point charges. The ions are rigid: they can move, but their charge clouds do not deform.

A cell is a set of whole planes, each represented by one ion per area A, whose repetition with period b builds the whole crystal. Its dipole moment per volume, for planes of charge per area S_i at positions x_i, is

P = (1/b) Σ S_i x_i.

P is positive when it points towards +x, from negative to positive charge. The cell is neutral, Σ S_i = 0, so moving the origin by x₀ changes P by −(x₀/b) Σ S_i = 0. The origin is therefore harmless. A charged cell would not even have this property.

The claim to be examined is that P is the polarization of the bulk. A bulk quantity must follow from the infinite periodic arrangement alone, so two cells that build the same crystal would have to give the same P.

**The counter-example**

Take as the cell whatever lies in a window of length b. If the window starts just to the left of the positive plane at 0, it contains that plane and the negative plane at d:

P = (1/b)[S·0 − S·d] = −S d/b.

If it starts between these two planes, it contains the negative plane at d and the next positive plane at b:

P = (1/b)[−S·d + S·b] = S(1 − d/b).

The crystal is the same, but the two values differ by S and have opposite signs.

The c axis of wurtzite GaN gives such a chain, with Ga planes as the positive ones and N planes as the negative ones. Successive pairs of planes are displaced sideways, so the crystal itself repeats only after c, but the charge seen along x already repeats after c/2. Sideways displacements do not affect the x component of the dipole, so c/2 can serve as the period b. With the rough lattice parameters a = 0.319 nm and c = 0.519 nm and the internal parameter u = 0.377,

b = c/2 = 0.2595 nm,

d = uc = 0.1957 nm,

d/b = 0.754,

A = (√3/2)a² = 0.08813 nm².

One elementary charge per area A is e/A = 181.8 μC/cm². With formal charges of ±3e,

S = 3 × 181.8 = 545.4 μC/cm².

The two windows then give

Ga then N: P = −545.4 × 0.754 = −411.2 μC/cm²,

N then Ga: P = 545.4 × (1 − 0.754) = 134.2 μC/cm².

Neither window is more correct than the other.

**Symmetry does not select a cell**

Let the planes be equally spaced, d = b/2. Every ion of the chain seen along x is now a centre of inversion of that chain, and one might expect P = 0. The two windows give −S/2 and +S/2, here −272.7 and 272.7 μC/cm². Inversion turns one window into the other. It requires the set of possible values to be symmetric about zero, which it is, but it does not require any single value to vanish.

**Averaging does not help**

A window starting between a positive plane and the next negative plane gives S(1 − d/b). Such starting points fill a fraction d/b of the period. The remaining fraction, 1 − d/b, gives −S d/b. The average over all starting points is

(d/b) S(1 − d/b) − (1 − d/b) S d/b = 0.

This holds for every d, so the average carries no information about the structure.

Nor does the trouble come from the sharpness of point charges. For a smooth charge density ρ(x) of period b, a window starting at x₀ gives

P(x₀) = (1/b) ∫ x ρ(x) dx, from x₀ to x₀ + b.

Differentiating with respect to both limits, and using ρ(x₀ + b) = ρ(x₀),

dP/dx₀ = (1/b)[(x₀ + b)ρ(x₀) − x₀ρ(x₀)] = ρ(x₀).

The value now varies continuously wherever the edge of the window passes through charge. If each GaN plane is smeared into a Gaussian of standard deviation 0.030 nm, P ranges from −254.5 to 133.6 μC/cm². The upper end is close to the point-ion value because the window edge then lies in the wide gap, where there is little charge. The lower end is far from −411.2 because in the narrow gap of 0.0638 nm the positive and negative clouds overlap and partly cancel. By the derivative above, the rise from the lowest to the highest value is the integral of ρ over the region where ρ is positive, and this cancellation reduces it below S.

**The correct general statement**

For a neutral periodic arrangement of rigid point ions whose charges are whole multiples of e:

1. The cell dipole per volume is fixed only up to a ladder of values. For the alternating chain these are P_m = −S d/b + mS, with m any integer.
2. When the ions move along a specified path at fixed lattice parameters, the change ΔP is the same for every cell that follows its own ions. It equals the charge per area transported through the crystal, averaged over the position of the counting plane.
3. In an isolated neutral slab built from whole copies of one cell, that cell's P is the charge per area at the right-hand end, understood as the charge to the right of an inner cutting plane averaged over one period of its position. Choosing a cell then means choosing how the crystal ends.

**Proof of the first part**

Any other choice of point-ion cell replaces each ion by one of its periodic copies, x_i → x_i + n_i b. Then

P′ = (1/b) Σ S_i (x_i + n_i b) = P + Σ S_i n_i.

The S_i are whole multiples of a common unit, so the possible values of the last term are evenly spaced. For one positive and one negative plane this term is S(n₊ − n₋), and n₊ − n₋ can be any integer. Starting from −S d/b, this gives the stated ladder. A window of length b reaches two of its rungs; cells made of more widely separated ions reach the others. In three dimensions the same step adds Σ q_i R_i / V, where q_i are the ion charges, R_i are lattice vectors and V is the cell volume. The spacing of the ladder therefore depends on the size of the cell. A cell of lateral area kA can take a single ion of a plane from another copy, and its step is S/k. For a 2×2 cell of GaN the step is S/4 = 136.4 μC/cm², which places values such as 134.2 − 136.4 = −2.2 μC/cm² between the rungs P_m. In a slab this corresponds to ends made of partly filled planes.

**Proof of the second part**

Let ion i and all its copies move by δ_i. The integers n_i stay fixed while the ions are followed, and at fixed lattice parameters so do the S_i. The term Σ S_i n_i therefore cancels in the difference:

ΔP = (1/b) Σ S_i δ_i.

To connect this with a current, count the charge that crosses a fixed plane at X towards +x. One ion moving by δ_i crosses those planes that lie in an interval of length |δ_i|. Together, an ion and its copies cross a plane δ_i/b times on average, with the sign of δ_i, when X is averaged over one period. Multiplying by S_i and summing gives the same ΔP. If only the negative planes move, by δ,

ΔP = −S δ/b.

Suppose u rises from 0.375 to 0.377 while a and c are held fixed. The N planes move by δ = 1.038 pm, and

ΔP = −545.4 × (0.001038/0.2595) = −2.18 μC/cm².

A window whose edges no ion crosses reports this value. If an N plane leaves through the right edge during the shift, its copy enters on the left, and the window reports −2.18 + 545.4 = 543.22 μC/cm². The extra S is bookkeeping, since no such charge has flowed.

A shift by a full period, δ = b, restores the chain seen along x but transports −S = −545.4 μC/cm². In wurtzite this shift restores the crystal itself if each N plane also slides sideways onto the neighbouring column, which leaves the transported charge along x at −S. A purely axial shift restores it only at δ = 2b = c, transporting −2S, and that formal path carries each N through a Ga site. A single-valued P could not describe both facts, whereas a ladder with step S can.

Lattice polarizability is concerned with changes of this kind: a field displaces the ions, and the induced ΔP is well defined although the starting value is not.

**Proof of the third part**

Build a slab from N copies of a cell, numbered n = 0 to N − 1. Let C(X) be the charge per area to the right of a plane at X deep inside. Copy n contributes the charges with x_i + nb > X, that is, with x_i > Y where Y = X − nb. As X runs over one period and n over all copies, Y runs once over a continuous interval, from Y₁ below all the x_i to Y₂ above them. The average of C over the period is therefore

⟨C⟩ = (1/b) Σ S_i (x_i − Y₁) = (1/b) Σ S_i x_i = P,

where neutrality removes Y₁.

The slab as a whole is neutral, so the charge to the left of X is −C. Each charged sheet produces a field of magnitude |S_i|/(2ε₀), directed away from it if it is positive. Without an external field, the laterally averaged field at X is

E = (−C − C)/(2ε₀) = −C/ε₀,

and its average over a period is −P/ε₀.

Now take the slab that begins with Ga and ends with N, and carry its last N plane to the far left, a displacement of −Nb. The dipole per volume changes by

(−S)(−Nb)/(Nb) = +S.

For 40 cells it goes from −411.2 to 134.2 μC/cm², while the interior is unchanged. The two slabs have different internal fields because they have different surfaces. The dipole of a finite sample is a definite quantity, but the bulk alone does not determine it.

**What a quoted polarization means**

A spontaneous polarization can be stated as a change from a named reference along a named path. Here d changes steadily from its starting value to 0.754b; a path on which the N planes travel further by whole periods gives a change that differs by a multiple of S. Starting from flat layers, d = b, where Ga and N lie in common planes and P = 0 is on the ladder, the change to the GaN spacing is 134.2 μC/cm². Starting from equal spacing it is −138.5 μC/cm². Adding the starting value −272.7 gives −411.2 μC/cm², which differs from 134.2 by S. The two descriptions agree on the ladder, although the quoted changes differ even in sign.

**The model beside real GaN**

The lattice parameters are typical, but real ions are not rigid. A rough Born charge of 2.7e, which includes the electrons' response to a small displacement, changes −2.18 to −1.96 μC/cm², a reduction of 10 % relative to the rigid-ion value. The ratio d/b = 0.75 at u = 0.375 is that of ideal zinc blende along its [111] axis, so this small change estimates the part of a polarization referred to zinc blende that comes from displacing the N planes. It is not a prediction of the whole, because the electronic difference between the two stackings and the response to the 0.4 % departure of c/a from its ideal value are left out and have not been estimated here. It is also sensitive to the input: changing u by ±0.0005 moves it between −1.5 and −2.5 μC/cm². With electrons treated separately, the ladder is also finer: moving one electron per crystal cell of volume Ac by the lattice vector c changes P by e/A = 181.8 μC/cm² in magnitude. Heating by 300 K enlarges A and, with a rough in-plane expansion coefficient of 5.6 × 10⁻⁶ /K, lowers S by about 0.3 %. The values on the ladder then change by different amounts, so the second part of the general statement, which keeps the lattice parameters fixed, does not cover this change.

The surfaces of a real crystal also depart from the model. With a rough static relative permittivity of 10, the uncompensated slab with N on the left would hold a field of about 150 MV/cm, against a rough breakdown field of 3 MV/cm. At this average field the voltage would reach the 3.4 eV gap, divided by e, over about 0.2 nm, less than one period. Linear response cannot be trusted at such fields; the estimate shows that these ends cannot remain uncompensated in a slab of any useful thickness. Cancelling the field takes 134.2/181.8 = 0.738 elementary charges per surface cell, negative on the Ga end and positive on the N end. This is about 8 × 10¹⁴ charges per cm², too many for carriers in the bulk bands alone: with an electron mass of 0.2 mₑ they would need a band bending of about 10 eV. Real surfaces can supply such charge through missing or added atoms, adsorbates or partly filled surface bands, with free carriers screening only a small remainder, so the field in a real sample cannot be read from the dipole of a chosen cell.

The transported-charge definition needs a path along which the crystal stays insulating. In a metal, free carriers can also carry charge through the sample, and the ion displacements no longer determine the total. The values used here are collected in the numerical output.

Numbers as computed

```
INPUTS (rough typical GaN values)
lattice parameter a = 0.319 nm
lattice parameter c = 0.519 nm
internal parameter u = 0.377
formal ion charge = 3 e
CHAIN
period b = 0.2595 nm
offset d = 0.1957 nm
other gap b-d = 0.0638 nm
ratio d/b = 0.754
area per ion A = 0.08813 nm2
ladder step S = 545.4 uC/cm2
CELL VALUES
window Ga then N: P = -411.2 uC/cm2
window N then Ga: P = 134.2 uC/cm2
equal spacing: P = -272.7 or 272.7 uC/cm2
smearing width = 0.030 nm
smeared ions, lowest P = -254.5 uC/cm2
smeared ions, highest P = 133.6 uC/cm2
smeared ions, |mean P| = 0.0000 uC/cm2
SLABS WITH THE SAME INTERIOR
number of cells = 40
Ga left, N right: dipole/volume = -411.2 uC/cm2
N left, Ga right: dipole/volume = 134.2 uC/cm2
CHANGES FROM TRANSPORTED CHARGE
from flat layers (d=b): 134.2 uC/cm2
from equal spacing (d=b/2): -138.5 uC/cm2
shift from u=0.375: 1.038 pm
change from u=0.375: -2.18 uC/cm2
window keeping its ions: -2.18 uC/cm2
window crossed by an ion: 543.22 uC/cm2
shift by a full period: -545.4 uC/cm2
NEGLECTED EFFECTS (rough inputs)
Born charge = 2.7 e
change from u=0.375 with it: -1.96 uC/cm2
single-electron step e/A = 181.8 uC/cm2
in-plane expansion coefficient = 5.6e-06 1/K
fall of S on heating by 300 K = 0.34 %
static relative permittivity = 10
bare N-left slab, linear field = 152 MV/cm
breakdown field = 3 MV/cm
band gap = 3.4 eV
thickness where drop equals gap = 0.22 nm
compensating charge = 0.738 e per surface cell
```
